# Coupled plasmon–LO-phonon modes of n-type GaAs and their phonon content: a program that tests the result

```python
# Coupled plasmon-LO-phonon modes of n-type GaAs at zero wavevector.
# Result under test, with all frequencies written as energies in meV:
#   W(+-)^2 = [WL^2 + Wp^2 +- R]/2,  R = sqrt((WL^2+Wp^2)^2 - 4 Wp^2 WT^2)
#   phonon content S+ = (W+^2 - Wp^2)/R,  S- = (Wp^2 - W-^2)/R
# WL, WT: longitudinal and transverse optical phonon; Wp: plasma frequency
# screened by the high-frequency dielectric constant EPS_INF.
# Content = lattice share of the mean kinetic energy of the mode.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Rough typical GaAs parameters near room temperature
WL, WT = 36.2, 33.2            # meV
EPS_INF, M_REL = 10.9, 0.067
TEMP, GAP_EV = 300.0, 1.42     # K, eV
MOBILITY = 2500.0              # cm2/Vs at 1e18 cm^-3
PHONON_WIDTH = 0.3             # meV, lattice damping rate times hbar
L_OFFSET_EV, L_MASS = 0.29, 0.56   # L valleys: offset, total DOS mass
Q_LIGHT = 4.0e5                # cm^-1, near-infrared backscattering
LATTICE_NM, MASS_GA, MASS_AS = 0.565, 69.7, 74.9

e, hbar, m_e, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
MEV = hbar / e * 1e3           # rad/s -> meV
TO_CM = e * 1e-3 / (sc.h * sc.c * 100)   # meV -> cm^-1
DELTA = WL**2 - WT**2
MASS = M_REL * m_e


def plasma(n_cm3, mass=MASS):
    return MEV * np.sqrt(n_cm3 * 1e6 * e**2 / (eps0 * EPS_INF * mass))


def branches(wp):
    """Derived formulas: W-, W+, S-, S+."""
    s = WL**2 + wp**2
    r = np.sqrt(s**2 - 4 * wp**2 * WT**2)
    hi = np.sqrt((s + r) / 2)
    lo = np.sqrt(2 * wp**2 * WT**2 / (s + r))
    return lo, hi, (wp**2 - lo**2) / r, (hi**2 - wp**2) / r


def dielectric_zeros(n_cm3):
    """Zeros of the dielectric function by bracketing."""
    wp = plasma(n_cm3)

    def eps(w):
        return EPS_INF * (1 + DELTA / (WT**2 - w**2) - wp**2 / w**2)
    lo = brentq(eps, 1e-3 * min(wp, WT), WT * (1 - 1e-10), xtol=1e-11)
    hi = brentq(eps, WL, 10 * (WL + wp), xtol=1e-11)
    return lo, hi


# Ion and electron displacements with their real masses and charges
CELLS = 4 / (LATTICE_NM * 1e-9)**3
RED_MASS = MASS_GA * MASS_AS / (MASS_GA + MASS_AS) * sc.atomic_mass
Z_ION = np.sqrt(DELTA / MEV**2 * eps0 * EPS_INF * RED_MASS / CELLS) / e


def mechanics(n_cm3):
    """Modes of the raw equations: energies, lattice shares, P_ion*P_el."""
    n, c = n_cm3 * 1e6, e**2 / (eps0 * EPS_INF)
    stiff = np.array([
        [(WT / MEV)**2 + CELLS * Z_ION**2 * c / RED_MASS,
         -Z_ION * n * c / RED_MASS],
        [-CELLS * Z_ION * c / MASS, n * c / MASS]])
    val, vec = np.linalg.eig(stiff)
    order = np.argsort(val.real)
    val, vec = val.real[order], vec.real[:, order]
    k_ion = CELLS * RED_MASS * vec[0]**2
    k_el = n * MASS * vec[1]**2
    p_product = (CELLS * Z_ION * vec[0]) * (-n * vec[1])
    return MEV * np.sqrt(val), k_ion / (k_ion + k_el), p_product


def boson_modes(wp):
    """Mode operators c = X.a + Y.a^dagger of two coupled bosons."""
    g = wp * np.sqrt(DELTA) / (2 * np.sqrt(WL * wp))
    a = np.array([[WL, g], [g, wp]])
    b = np.array([[0, g], [g, 0]])
    val, vec = np.linalg.eig(np.block([[a, -b], [b, -a]]))
    val, vec = val.real, vec.real
    out = []
    for j in sorted(np.where(val > 0)[0], key=lambda i: val[i]):
        x, y = vec[:2, j], vec[2:, j]
        norm = x @ x - y @ y
        out.append((val[j], x[0]**2 / norm, y[0]**2 / norm))
    return out


def response_weights(wp, width_ph, width_el):
    """Areas of the two peaks in the damped lattice response."""
    w = np.arange(0.001, 400, 0.002)
    plas = wp**2 - w**2 - 1j * width_el * w
    green = 1 / (WL**2 - w**2 - 1j * width_ph * w - DELTA * wp**2 / plas)
    spec = 2 / np.pi * w * green.imag
    lo, hi = branches(wp)[:2]
    inside = np.where((w > lo) & (w < hi))[0]
    cut = inside[np.argmin(spec[inside])]
    assert inside[0] < cut < inside[-1]
    return (trapezoid(spec[:cut + 1], w[:cut + 1]),
            trapezoid(spec[cut:], w[cut:]))


def damped_roots(wp, width_ph, width_el):
    """Complex mode energies: real parts and pole widths (-2 Im)."""
    poly = np.polymul([-1, -1j * width_ph, WL**2],
                      [-1, -1j * width_el, wp**2])
    poly[-1] -= DELTA * wp**2
    roots = np.roots(poly)
    roots = roots[roots.real > 1e-6]
    roots = roots[np.argsort(roots.real)]
    assert len(roots) == 2
    return roots.real, -2 * roots.imag


ALPHA = (1 - M_REL)**2 / GAP_EV     # 1/eV, E(1+ALPHA E) = hbar^2k^2/2m


def electron_gas(n_cm3, alpha, temp):
    """Chemical potential (eV), optical mass (kg), mean v^2 (m2/s2)."""
    s = np.linspace(0, np.sqrt(1.6), 40001)
    en, kt = s**2, sc.k * temp / e
    k = np.sqrt(2 * MASS * e * en * (1 + alpha * en)) / hbar
    m_k = MASS * (1 + 2 * alpha * en)
    jac = 2 * s * e

    def density(mu):
        f = expit((mu - en) / kt)
        return trapezoid(k * m_k / hbar**2 * f * jac, s) / np.pi**2
    n = n_cm3 * 1e6
    mu = brentq(lambda x: density(x) / n - 1, -0.6, 1.2)
    f = expit((mu - en) / kt)
    v = hbar * k / m_k
    slope = f * (1 - f) / (kt * e)
    n_over_m = trapezoid(k**2 * v * slope * jac, s) / (3 * np.pi**2 * hbar)
    v2 = trapezoid(k**2 * v * f * jac, s) / (np.pi**2 * hbar) / n
    return mu, n / n_over_m, v2


# ---- Tests of frequencies and contents over the density range
for n in (1e16, 1e17, 5e17, 1e18, 5e18, 2e19):
    wp = plasma(n)
    lo, hi, s_lo, s_hi = branches(wp)
    assert np.allclose(dielectric_zeros(n), (lo, hi), rtol=1e-7)
    freq, share, parallel = mechanics(n)
    assert np.allclose(freq, (lo, hi), rtol=1e-7)
    assert np.allclose(share, (s_lo, s_hi), atol=1e-7)
    assert parallel[0] < 0 < parallel[1]
    for (w, x2, y2), w_ref, s_ref in zip(boson_modes(wp), (lo, hi),
                                         (s_lo, s_hi)):
        assert abs(w / w_ref - 1) < 1e-7
        assert abs(x2 - y2 - s_ref) < 1e-7

# ---- Limits of low and high density, from the dielectric zeros
lo, hi = dielectric_zeros(1e13)
assert abs(lo / (plasma(1e13) * WT / WL) - 1) < 1e-4
assert abs(hi / WL - 1) < 1e-4
lo, hi = dielectric_zeros(1e22)
assert abs(lo / WT - 1) < 1e-4 and abs(hi / plasma(1e22) - 1) < 1e-4

# ---- Equal contents at Wp = WL; smallest gap at Wp = WT
N0 = 1e18
WP = plasma(N0)
n_equal, n_gap = N0 * (WL / WP)**2, N0 * (WT / WP)**2
assert np.allclose(mechanics(n_equal)[1], 0.5, atol=1e-6)
best = minimize_scalar(lambda t: np.subtract(*dielectric_zeros(10**t)[::-1]),
                       bounds=(16, 19), method="bounded",
                       options={"xatol": 1e-8})
assert abs(10**best.x / n_gap - 1) < 1e-3
assert abs(best.fun - np.sqrt(DELTA)) < 1e-6

# ---- Response peaks and widths in weak damping
LO, HI, S_LO, S_HI = branches(WP)
# tails that cross the cut between the peaks are of order 1e-3
assert np.allclose(response_weights(WP, 0.04, 0.04), (S_LO, S_HI), atol=3e-3)
_, widths = damped_roots(WP, 0.01, 0.05)
rule = [s * 0.01 + (1 - s) * 0.05 for s in (S_LO, S_HI)]
assert np.allclose(widths, rule, rtol=1e-3)

# ---- Optical mass: parabolic band at any temperature, cold Kane band
assert abs(electron_gas(N0, 0.0, TEMP)[1] / MASS - 1) < 1e-4
KF = (3 * np.pi**2 * N0 * 1e6)**(1 / 3)
EF = hbar**2 * KF**2 / (2 * MASS) / e
ef_kane = (np.sqrt(1 + 4 * ALPHA * EF) - 1) / (2 * ALPHA)
cold = electron_gas(N0, ALPHA, 10.0)[1] / MASS
assert abs(cold / (1 + 2 * ALPHA * ef_kane) - 1) < 1e-3

# ---- Printed results
print(f"Inputs: WL {WL} meV, WT {WT} meV, eps_inf {EPS_INF}, m {M_REL} m_e")
print(f"Static dielectric constant eps_inf*(WL/WT)^2: "
      f"{EPS_INF * (WL / WT)**2:.2f}")
print(f"Ion charge Z implied by WL and WT: {Z_ION:.2f} e")
print("Table: n (cm^-3), Wp, W-, W+ (meV), S-, S+")
for n in (1e16, 1e17, 3e17, 5e17, 7e17, 1e18, 2e18, 5e18):
    wp = plasma(n)
    lo, hi, s_lo, s_hi = branches(wp)
    print(f"  {n:.0e} {wp:6.2f} {lo:6.2f} {hi:6.2f} {s_lo:.3f} {s_hi:.3f}")
print(f"Equal contents (Wp = WL) at n = {n_equal:.3e} cm^-3")
lo, hi = branches(WL)[:2]
print(f"  there W- = {lo:.2f} meV, W+ = {hi:.2f} meV")
print(f"Smallest gap (Wp = WT) at n = {n_gap:.3e} cm^-3")
print(f"  gap sqrt(WL^2-WT^2) = {np.sqrt(DELTA):.2f} meV")
print("Worked case n = 1e18 cm^-3:")
print(f"  Wp = {WP:.3f} meV = {WP / MEV:.3e} rad/s")
print(f"  WL^2 = {WL**2:.1f}, WT^2 = {WT**2:.1f}, Wp^2 = {WP**2:.1f} meV^2")
print(f"  WL^2-WT^2 = {DELTA:.1f}, off-diagonal term = "
      f"{WP * np.sqrt(DELTA):.1f} meV^2")
print(f"  WL^2+Wp^2 = {WL**2 + WP**2:.1f}, R = {HI**2 - LO**2:.1f} meV^2")
print(f"  W-^2 = {LO**2:.1f}, W+^2 = {HI**2:.1f} meV^2")
print(f"  W- = {LO:.2f} meV = {LO * TO_CM:.1f} cm^-1, S- = {S_LO:.3f}")
print(f"  W+ = {HI:.2f} meV = {HI * TO_CM:.1f} cm^-1, S+ = {S_HI:.3f}")
for name, (w, x2, y2) in zip(("W-", "W+"), boson_modes(WP)):
    print(f"  {name} phonon part |X|^2 = {x2:.4f}, |Y|^2 = {y2:.4f}")

print("Neglected effects at n = 1e18 cm^-3:")
mu, m_opt, _ = electron_gas(N0, ALPHA, TEMP)
wp_np = plasma(N0, m_opt)
lo, hi, s_lo, s_hi = branches(wp_np)
print(f"  Nonparabolicity {ALPHA:.3f} /eV, T = {TEMP:.0f} K: "
      f"m_opt = {m_opt / m_e:.4f} m_e")
print(f"    Wp {wp_np:.2f}, W- {lo:.2f}, W+ {hi:.2f} meV, "
      f"S- {s_lo:.3f}, S+ {s_hi:.3f}")
gamma = MEV * e / (MASS * MOBILITY * 1e-4)
re, fw = damped_roots(WP, PHONON_WIDTH, gamma)
rule = [s * PHONON_WIDTH + (1 - s) * gamma for s in (S_LO, S_HI)]
weights = response_weights(WP, PHONON_WIDTH, gamma)
print(f"  Damping: mobility {MOBILITY:.0f} cm2/Vs -> {gamma:.2f} meV; "
      f"lattice {PHONON_WIDTH} meV")
print(f"    W- {re[0]:.2f}, W+ {re[1]:.2f} meV; pole widths "
      f"{fw[0]:.2f}, {fw[1]:.2f} meV")
print(f"    widths from the weak-damping rule {rule[0]:.2f}, "
      f"{rule[1]:.2f} meV")
print(f"    lattice peak weights {weights[0]:.3f}, {weights[1]:.3f}")
v2 = electron_gas(N0, 0.0, TEMP)[2]
shift = v2 * (Q_LIGHT * 100)**2 * MEV**2
coupling = WP * np.sqrt(DELTA)
val, vec = np.linalg.eigh([[WL**2, coupling], [coupling, WP**2 + shift]])
print(f"  Wavevector {Q_LIGHT:.0e} cm^-1: Wp^2 stiffened by "
      f"{100 * shift / WP**2:.1f} %")
print(f"    W- {val[0]**0.5:.2f}, W+ {val[1]**0.5:.2f} meV, "
      f"S- {vec[0, 0]**2:.3f}, S+ {vec[0, 1]**2:.3f}")
print(f"  Fermi energy (parabolic, T = 0) {1e3 * EF:.1f} meV, "
      f"kT {1e3 * sc.k * TEMP / e:.1f} meV")
q_land = [(np.sqrt(KF**2 + 2 * MASS * w / MEV / hbar) - KF) / 100
          for w in (LO, HI)]
print(f"  Landau damping onset (T = 0, mode dispersion neglected): W- {q_land[0]:.2e}, "
      f"W+ {q_land[1]:.2e} cm^-1")
for n in (1e18, 5e18):
    mu_n, m_n, _ = electron_gas(n, ALPHA, TEMP)
    kt = sc.k * TEMP
    n_l = 2 * (L_MASS * m_e * kt / (2 * np.pi * hbar**2))**1.5
    n_l *= np.exp((mu_n - L_OFFSET_EV) * e / kt) * 1e-6
    lo, hi, s_lo, s_hi = branches(plasma(n, m_n))
    print(f"  n {n:.0e} cm^-3: L-valley share {100 * n_l / n:.2f} %, "
          f"m_opt {m_n / m_e:.4f} m_e")
print(f"    at 5e18 with this mass: W- {lo:.2f}, W+ {hi:.2f} meV, "
      f"S+ {s_hi:.3f}")
bohr = sc.physical_constants["Bohr radius"][0]
a_donor = bohr * EPS_INF * (WL / WT)**2 / M_REL
print(f"  Donor radius {a_donor * 1e9:.1f} nm, n^(1/3)*radius = "
      f"{(N0 * 1e6)**(1 / 3) * a_donor:.2f} (metallic above about 0.25)")
print("PASS")
```

It prints:

```
Inputs: WL 36.2 meV, WT 33.2 meV, eps_inf 10.9, m 0.067 m_e
Static dielectric constant eps_inf*(WL/WT)^2: 12.96
Ion charge Z implied by WL and WT: 2.21 e
Table: n (cm^-3), Wp, W-, W+ (meV), S-, S+
  1e+16   4.35   3.98  36.24 0.002 0.998
  1e+17  13.74  12.44  36.67 0.029 0.971
  3e+17  23.80  20.79  38.01 0.133 0.867
  5e+17  30.72  25.45  40.09 0.309 0.691
  7e+17  36.35  28.13  42.90 0.505 0.495
  1e+18  43.45  30.15  47.85 0.709 0.291
  2e+18  61.45  32.01  63.73 0.906 0.094
  5e+18  97.16  32.79  98.36 0.973 0.027
Equal contents (Wp = WL) at n = 6.941e+17 cm^-3
  there W- = 28.07 meV, W+ = 42.81 meV
Smallest gap (Wp = WT) at n = 5.838e+17 cm^-3
  gap sqrt(WL^2-WT^2) = 14.43 meV
Worked case n = 1e18 cm^-3:
  Wp = 43.452 meV = 6.601e+13 rad/s
  WL^2 = 1310.4, WT^2 = 1102.2, Wp^2 = 1888.0 meV^2
  WL^2-WT^2 = 208.2, off-diagonal term = 627.0 meV^2
  WL^2+Wp^2 = 3198.5, R = 1380.6 meV^2
  W-^2 = 909.0, W+^2 = 2289.5 meV^2
  W- = 30.15 meV = 243.2 cm^-1, S- = 0.709
  W+ = 47.85 meV = 385.9 cm^-1, S+ = 0.291
  W- phonon part |X|^2 = 0.7151, |Y|^2 = 0.0059
  W+ phonon part |X|^2 = 0.2965, |Y|^2 = 0.0057
Neglected effects at n = 1e18 cm^-3:
  Nonparabolicity 0.613 /eV, T = 300 K: m_opt = 0.0742 m_e
    Wp 41.29, W- 29.67, W+ 46.21 meV, S- 0.657, S+ 0.343
  Damping: mobility 2500 cm2/Vs -> 6.91 meV; lattice 0.3 meV
    W- 30.23, W+ 47.63 meV; pole widths 2.23, 4.99 meV
    widths from the weak-damping rule 2.22, 4.99 meV
    lattice peak weights 0.711, 0.288
  Wavevector 4e+05 cm^-1: Wp^2 stiffened by 10.4 %
    W- 30.99, W+ 49.34 meV, S- 0.763, S+ 0.237
  Fermi energy (parabolic, T = 0) 54.4 meV, kT 25.9 meV
  Landau damping onset (T = 0, mode dispersion neglected): W- 7.63e+05, W+ 1.15e+06 cm^-1
  n 1e+18 cm^-3: L-valley share 0.06 %, m_opt 0.0742 m_e
  n 5e+18 cm^-3: L-valley share 0.65 %, m_opt 0.0803 m_e
    at 5e18 with this mass: W- 32.70, W+ 90.08 meV, S+ 0.034
  Donor radius 10.2 nm, n^(1/3)*radius = 1.02 (metallic above about 0.25)
PASS
```
